**Classical and Bohm cross-field diffusion: the two crossings**

The program tests that the classical coefficient D = (kTe τ/m)/(1 + x²), with x = ωc τ and ωc = eB/m, equals the Bohm value kTe/(16eB) at x = 8 ± √63. Here Te is the electron temperature, B the magnetic field, m the electron mass and τ the momentum-loss time. It solves the force balance numerically, finds the crossings by root search, and asserts that they agree with the closed form for Bohm factors 3, 8, 16 and 32. It also asserts that the classical coefficient peaks at x = 1 and exceeds the Bohm value only between the roots, on a grid of x values. Simulated electrons on gyro-arcs between random elastic collisions reproduce the Bohm value within the asserted 5% at both roots, and at the shifted large root for a collision frequency proportional to speed. The output gives the roots 15.94 and 0.0627, which for the rough argon magnetron values correspond to 0.137 and 34.8 Torr. At 5 mTorr it gives ωc τ = 437 and a Bohm coefficient 27 times the classical one. If the collision frequency grows as the first or third power of speed, the large root moves to 21.2 or 31.3.

## Verification by program

```python
"""
Result under test: the classical cross-field electron diffusion coefficient
    D_perp = (k Te tau / m) / (1 + x^2),   x = omega_c tau,  omega_c = e B / m
equals the Bohm value k Te / (16 e B) at x = 8 - sqrt(63) and x = 8 + sqrt(63);
the second root, near 15.94, is the strongly magnetized one.
Te: electron temperature, B: magnetic field, tau: momentum-loss time,
nu = 1/tau: collision frequency. Speeds in the averages are in units sqrt(k Te/m).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import chi

e, m, k_B, eps0 = const.e, const.m_e, const.k, const.epsilon_0
torr = const.torr

# Rough typical values of an argon sputtering magnetron
B = 30e-3                # T
Te_eV = 3.0              # eV
pressure = 5e-3 * torr   # Pa
T_gas = 400.0            # K
n_e = 1e17               # m^-3
length = 1e-2            # m, density gradient length
k_m = 1e-13              # m^3/s, momentum-transfer rate coefficient
E_field = 1000.0         # V/m, presheath field

kTe = Te_eV * e
omega_c = e * B / m
D_unit = kTe / (e * B)
D_bohm = D_unit / 16
v_th = np.sqrt(kTe / m)


def drift(x):
    """Drift (ux, uy) for a relative density gradient -1/length along x."""
    nu = omega_c / x
    matrix = np.array([[m * nu, e * B], [-e * B, m * nu]])
    return np.linalg.solve(matrix, np.array([kTe / length, 0.0]))


def D_force(x):
    """Diffusion coefficient from the numerically solved force balance."""
    return drift(x)[0] * length


def D_formula(x):
    return kTe * (x / omega_c) / m / (1 + x**2)


for x in (0.01, 0.3, 1.0, 7.0, 400.0):
    assert abs(D_force(x) / D_formula(x) - 1) < 1e-10
    ux, uy = drift(x)
    assert abs(abs(uy / ux) / x - 1) < 1e-10


# Crossings by root search on the force balance, against the closed form
def crossings(N):
    def gap(x):
        return D_force(x) * N / D_unit - 1
    return (brentq(gap, 1e-3, 1.0, xtol=1e-14),
            brentq(gap, 1.0, 1e3, xtol=1e-12))


def closed_roots(N):
    s = np.sqrt(N**2 / 4 - 1)
    return N / 2 - s, N / 2 + s


for N in (3, 8, 16, 32):
    assert np.allclose(crossings(N), closed_roots(N), rtol=1e-9)
x_weak, x_strong = crossings(16)
assert abs(x_weak * x_strong - 1) < 1e-9

# Maximum of the classical coefficient at fixed B and Te
peak = minimize_scalar(lambda s: -D_force(np.exp(s)) / D_unit,
                       bounds=(-3, 4), method="bounded",
                       options={"xatol": 1e-8})
x_peak, peak_value = np.exp(peak.x), -peak.fun
assert abs(x_peak - 1) < 1e-4 and abs(peak_value - 0.5) < 1e-8
for x in np.geomspace(1e-3, 1e3, 60):
    assert (D_force(x) > D_bohm) == (x_weak < x < x_strong)

# Maxwellian averages for a collision frequency proportional to speed^power
u = np.linspace(1e-6, 12, 24001)
weight = np.sqrt(2 / np.pi) * u**2 * np.exp(-u**2 / 2)


def average(values):
    return simpson(values * weight, x=u)


def D_reduced(x, power):
    """e B D / (k Te), with x = omega_c / (mean collision frequency)."""
    r = u**power / average(u**power)
    return x * average(u**2 * r / (r**2 + x**2)) / 3


def speed_roots(power):
    def gap(x):
        return D_reduced(x, power) - 1 / 16
    return brentq(gap, 1e-3, 1.0), brentq(gap, 1.0, 1e3)


assert np.allclose(speed_roots(0), (x_weak, x_strong), rtol=1e-5)
weak_1, strong_1 = speed_roots(1)
weak_3, strong_3 = speed_roots(3)
# Leading large-x estimates; the neglected terms are of order 1/x^2
# multiplied by high speed moments, hence a few percent
assert abs(strong_1 / (16 * 4 / 3) - 1) < 0.02
assert abs(strong_3 / (16 * 2) - 1) < 0.05

# Random flights: exact gyro-arcs between isotropic elastic collisions
rng = np.random.default_rng(12345)


def D_walk(x, power, count=30000, duration=120.0):
    speed = chi.ppf((np.arange(count) + 0.5) / count, 3)
    rate = speed**power / np.mean(speed**power)
    position = np.zeros(count, dtype=complex)
    left = np.full(count, duration)
    active = np.arange(count)
    while active.size:
        size = active.size
        flight = np.minimum(rng.exponential(size=size) / rate[active],
                            left[active])
        cosine = rng.uniform(-1, 1, size)
        angle = rng.uniform(0, 2 * np.pi, size)
        velocity = (speed[active] * np.sqrt(1 - cosine**2)
                    * np.exp(1j * angle))
        position[active] += velocity * (np.exp(1j * x * flight) - 1) / (1j * x)
        left[active] -= flight
        active = active[left[active] > 0]
    return x * np.mean(np.abs(position)**2) / (4 * duration)


walk_strong = D_walk(x_strong, 0)
walk_weak = D_walk(x_weak, 0)
walk_speed = D_walk(strong_1, 1)
# Statistical error is about 1 percent, finite duration adds about 1 percent
for value in (walk_strong, walk_weak, walk_speed):
    assert abs(16 * value - 1) < 0.05

# The example: real collisions at the working pressure
n_gas = pressure / (k_B * T_gas)
nu_gas = k_m * n_gas
x_real = omega_c / nu_gas
D_real = D_force(x_real)
assert x_real > x_strong and D_real < D_bohm


def pressure_for(x):
    return omega_c / x / k_m * k_B * T_gas


B_match = x_strong * m * nu_gas / e

# Electron-ion collisions: impact parameters up to the Debye length
debye = np.sqrt(eps0 * kTe / (n_e * e**2))


def coulomb_cross_section(speed):
    b90 = e**2 / (4 * np.pi * eps0 * m * speed**2)
    return 2 * np.pi * b90**2 * np.log1p((debye / b90)**2)


b90_th = e**2 / (4 * np.pi * eps0 * kTe)


def momentum_loss(log_b):
    b = np.exp(log_b)          # impact parameter in units of b90
    deflection = 2 * np.arctan(1 / b)
    return 2 * np.pi * b**2 * 2 * np.sin(deflection / 2)**2


direct = b90_th**2 * quad(momentum_loss, -15, np.log(debye / b90_th),
                          limit=200)[0]
assert abs(direct / coulomb_cross_section(v_th) - 1) < 1e-6
nu_ion = average(u**2 * n_e * u * v_th * coulomb_cross_section(u * v_th)) / 3

gyroradius = np.sqrt(2) * v_th / omega_c
mean_speed = average(u) * v_th
boost_1 = D_reduced(x_real, 1) / D_reduced(x_real, 0)
boost_3 = D_reduced(x_real, 3) / D_reduced(x_real, 0)

print(f"Input B = {B*1e3:.0f} mT, Te = {Te_eV:.1f} eV")
print(f"Input pressure = {pressure/torr*1e3:.1f} mTorr, gas at {T_gas:.0f} K")
print(f"Input plasma density = {n_e:.1e} m^-3")
print(f"Input gradient length = {length*1e3:.0f} mm")
print(f"Input rate coefficient = {k_m:.1e} m^3/s")
print(f"Input presheath field = {E_field:.0f} V/m")
print(f"Strong root omega_c tau = {x_strong:.4f}")
print(f"Weak root omega_c tau = {x_weak:.5f}")
print(f"Product of roots = {x_weak*x_strong:.6f}")
print(f"Sum of roots = {x_weak+x_strong:.6f}")
print(f"Maximum of e B D/(k Te) = {peak_value:.4f} at x = {x_peak:.4f}")
print(f"Random flights, 16 e B D/(k Te), strong root = {16*walk_strong:.3f}")
print(f"Random flights, 16 e B D/(k Te), weak root = {16*walk_weak:.3f}")
print(f"Random flights, same, nu ~ v, its root = {16*walk_speed:.3f}")
print(f"omega_c = {omega_c:.4e} rad/s")
print(f"k Te/(e B) = {D_unit:.2f} m^2/s")
print(f"Bohm coefficient = {D_bohm:.3f} m^2/s = {D_bohm*1e4:.3e} cm^2/s")
print(f"tau at strong root = {x_strong/omega_c*1e9:.3f} ns")
print(f"tau at weak root = {x_weak/omega_c*1e12:.2f} ps")
print(f"Collision frequency at strong root = {omega_c/x_strong:.3e} s^-1")
print(f"Collision frequency at weak root = {omega_c/x_weak:.3e} s^-1")
print(f"Pressure for strong root = {pressure_for(x_strong)/torr:.3f} Torr")
print(f"Pressure for weak root = {pressure_for(x_weak)/torr:.1f} Torr")
print(f"Gas density at working pressure = {n_gas:.3e} m^-3")
print(f"Gas collision frequency there = {nu_gas:.3e} s^-1")
print(f"Actual omega_c tau there = {x_real:.0f}")
print(f"Classical coefficient there = {D_real:.3f} m^2/s")
print(f"Bohm / classical there = {D_bohm/D_real:.1f}")
print(f"Field for strong root at working pressure = {B_match*1e3:.2f} mT")
print(f"Roots for k Te/(8 e B) = {crossings(8)[0]:.4f}, {crossings(8)[1]:.3f}")
print(f"Roots for k Te/(32 e B) = {crossings(32)[0]:.4f}, "
      f"{crossings(32)[1]:.3f}")
print(f"Roots if nu ~ v = {weak_1:.4f}, {strong_1:.2f}")
print(f"Roots if nu ~ v^3 = {weak_3:.4f}, {strong_3:.2f}")
print(f"Classical D factor at working pressure, nu ~ v = {boost_1:.3f}")
print(f"Classical D factor at working pressure, nu ~ v^3 = {boost_3:.3f}")
print(f"Debye length = {debye*1e6:.1f} um")
print(f"Electron-ion collision frequency = {nu_ion:.2e} s^-1")
print(f"Electron-ion / electron-gas frequency = {nu_ion/nu_gas:.3f}")
print(f"Gyroradius sqrt(2 k Te/m)/omega_c = {gyroradius*1e3:.3f} mm")
print(f"Gyroradius / gradient length = {gyroradius/length:.4f}")
print(f"Mean free path, working pressure = {mean_speed/nu_gas*1e3:.0f} mm")
print(f"Mean free path, strong root = "
      f"{mean_speed*x_strong/omega_c*1e3:.2f} mm")
print(f"Field force / pressure force = {e*E_field*length/kTe:.2f}")
print("all good")
```

It prints:

```
Input B = 30 mT, Te = 3.0 eV
Input pressure = 5.0 mTorr, gas at 400 K
Input plasma density = 1.0e+17 m^-3
Input gradient length = 10 mm
Input rate coefficient = 1.0e-13 m^3/s
Input presheath field = 1000 V/m
Strong root omega_c tau = 15.9373
Weak root omega_c tau = 0.06275
Product of roots = 1.000000
Sum of roots = 16.000000
Maximum of e B D/(k Te) = 0.5000 at x = 1.0000
Random flights, 16 e B D/(k Te), strong root = 1.004
Random flights, 16 e B D/(k Te), weak root = 0.991
Random flights, same, nu ~ v, its root = 1.012
omega_c = 5.2765e+09 rad/s
k Te/(e B) = 100.00 m^2/s
Bohm coefficient = 6.250 m^2/s = 6.250e+04 cm^2/s
tau at strong root = 3.020 ns
tau at weak root = 11.89 ps
Collision frequency at strong root = 3.311e+08 s^-1
Collision frequency at weak root = 8.409e+10 s^-1
Pressure for strong root = 0.137 Torr
Pressure for weak root = 34.8 Torr
Gas density at working pressure = 1.207e+20 m^-3
Gas collision frequency there = 1.207e+07 s^-1
Actual omega_c tau there = 437
Classical coefficient there = 0.229 m^2/s
Bohm / classical there = 27.3
Field for strong root at working pressure = 1.09 mT
Roots for k Te/(8 e B) = 0.1270, 7.873
Roots for k Te/(32 e B) = 0.0313, 31.969
Roots if nu ~ v = 0.0741, 21.22
Roots if nu ~ v^3 = 0.0476, 31.29
Classical D factor at working pressure, nu ~ v = 1.333
Classical D factor at working pressure, nu ~ v^3 = 2.000
Debye length = 40.7 um
Electron-ion collision frequency = 6.41e+05 s^-1
Electron-ion / electron-gas frequency = 0.053
Gyroradius sqrt(2 k Te/m)/omega_c = 0.195 mm
Gyroradius / gradient length = 0.0195
Mean free path, working pressure = 96 mm
Mean free path, strong root = 3.50 mm
Field force / pressure force = 3.33
all good
```
